# Radius of a void formed by gas trapped between bonding fronts

When two parts of a bonding front meet around a region that has not yet closed, the gas in that region can no longer flow out. The upper wafer then bulges over the gas, and the contact line moves until elastic energy, adhesion and gas pressure balance. This section derives the radius of the void at rest.

## Premises and conventions

1. The lower wafer is rigid and flat. The upper wafer is flat when unloaded and is an isotropic thin plate of thickness $h$, Young's modulus $E$ and Poisson's ratio $\nu$, with flexural rigidity
$$D=\frac{E h^3}{12(1-\nu^2)} .$$
Slopes are small, and the elastic energy is that of bending. The energy of stretching is bounded below.
2. The void is a disc $r<a$, far from the wafer edge, and its deflection $w(r)$ is axisymmetric. For $r>a$ the wafers are bonded and $w=0$.
3. $W$ is the work per unit area of interface needed to separate the bonded wafers. It counts both new surfaces together. The contact line moves reversibly: closing an area returns the same $W$ that opening it costs. Adhesive forces have no range beyond contact.
4. The trapped gas is ideal, has a fixed amount and stays at the ambient temperature $T$. The pressure $p_0$ above the upper wafer is constant. The symbol $v$ denotes the volume that the trapped gas would fill at $p_0$ and $T$, so that $NkT=p_0v$ for $N$ gas particles.
5. $V$ denotes the actual volume of the void, and $p$ the overpressure, that is, the gas pressure minus $p_0$.

The distinction between $v$ and $V$ matters because the bent wafer compresses the gas.

## Shape of the wafer at fixed radius and volume

The curvatures of an axisymmetric deflection are $w''$ and $w'/r$. The bending energy is
$$U_b=\frac D2\int_0^a\left[\left(w''+\frac{w'}r\right)^2-2(1-\nu)\,w''\frac{w'}r\right]2\pi r\,dr .$$

A kink in the plate would cost infinite bending energy, so the slope is continuous at the contact line. Since the bonded part is flat, $w(a)=0$ and $w'(a)=0$. Smoothness at the centre gives $w'(0)=0$. The second term therefore integrates to zero:
$$\int_0^a w''w'\,dr=\tfrac12\left[w'(a)^2-w'(0)^2\right]=0 .$$

With $\nabla^2w=w''+w'/r$ there remains
$$U_b=\frac D2\int(\nabla^2w)^2\,dA . \tag{1}$$

At fixed $a$ and $V$ the wafer takes the shape of least bending energy. The constraint $\int w\,dA=V$ is included with a multiplier $p$. For a variation $\delta w$ that vanishes with its slope at $r=a$, two integrations by parts give
$$D\int\nabla^2w\,\nabla^2\delta w\,dA-p\int\delta w\,dA
=\int\left(D\nabla^4w-p\right)\delta w\,dA=0 ,$$
and hence
$$D\nabla^4w=p . \tag{2}$$

This is the equation of a plate under a uniform load $p$, so the multiplier is the overpressure that holds the shape.

To solve it, write the operator in radial form and integrate once:
$$\frac1r\frac{d}{dr}\left[r\frac{d}{dr}\nabla^2w\right]=\frac pD
\quad\Rightarrow\quad
r\frac{d}{dr}\nabla^2w=\frac{pr^2}{2D} .$$
The integration constant is zero because there is no point force at the centre. A second integration gives $\nabla^2w=pr^2/(4D)+C$. Since $\nabla^2w=(rw')'/r$, a third integration with $w'(0)=0$ gives
$$w'=\frac{pr^3}{16D}+\frac{Cr}{2} .$$
The condition $w'(a)=0$ fixes $C=-pa^2/(8D)$. Integrating from the edge, where $w(a)=0$, yields
$$w(r)=\frac{p}{64D}(a^2-r^2)^2 . \tag{3}$$

This stationary shape is a minimum. Any other admissible shape of the same volume is $w+\delta w$ with $\int\delta w\,dA=0$. The cross term in its energy is $D\int\nabla^2w\,\nabla^2\delta w\,dA=p\int\delta w\,dA=0$. What remains is $U_b[w]+U_b[\delta w]$, which is at least $U_b[w]$. The profile is also positive inside the disc, so the wafer does not touch the lower one there.

## Volume and bending energy

With $s=r^2$, the volume under the profile is
$$V=2\pi\int_0^a w\,r\,dr=\frac{\pi p}{64D}\int_0^{a^2}(a^2-s)^2ds=\frac{\pi p a^6}{192D} . \tag{4}$$

The Laplacian of the profile is $\nabla^2w=p(2r^2-a^2)/(8D)$. Equation (1) gives
$$U_b=\frac{\pi p^2}{128D}\int_0^{a^2}(2s-a^2)^2ds=\frac{\pi p^2a^6}{384D}=\frac{pV}{2} .$$

Eliminating $p$ with equation (4),
$$U_b(a,V)=\frac{96DV^2}{\pi a^6} . \tag{5}$$

Its derivative with respect to $V$ is $192DV/(\pi a^6)=p$, as required for the work done by the overpressure.

## Free energy and its two equilibrium conditions

Four contributions depend on $a$ and $V$: bending, the opened interface, the work $p_0V$ done against the ambient, and the isothermal free energy $-NkT\ln V$ of the gas. With $NkT=p_0v$ and a constant omitted,
$$F(a,V)=\frac{96DV^2}{\pi a^6}+\pi a^2W+p_0V-p_0v\ln\frac Vv . \tag{6}$$

**Balance of the gas.** Setting $\partial F/\partial V=0$ gives
$$p+p_0=\frac{p_0v}{V}
\quad\Rightarrow\quad (p_0+p)V=p_0v . \tag{7}$$
This is Boyle's law for the trapped gas.

**Balance of the contact line.** Setting $\partial F/\partial a=0$ gives
$$-\frac{576DV^2}{\pi a^7}+2\pi aW=0
\quad\Rightarrow\quad a^8=\frac{288\,D V^2}{\pi^2W} .$$
Because $288=(12\sqrt2)^2$, the positive root is
$$a=\left(\frac{12\sqrt2\,V}{\pi}\right)^{1/4}\left(\frac DW\right)^{1/8} . \tag{8}$$

This relation between the radius and the actual volume does not contain $p_0$. Inserting $V$ from equation (8) into equation (4) gives the equilibrium overpressure:
$$p=\frac{192D}{\pi a^6}\,\frac{\pi a^4}{12\sqrt2}\sqrt{\frac WD}
=\frac{8\sqrt2\,\sqrt{DW}}{a^2}=\frac{\sqrt{128DW}}{a^2} . \tag{9}$$

The same condition can be read at the edge. The energy released per unit of newly opened area at fixed $V$ is
$$-\frac1{2\pi a}\frac{\partial U_b}{\partial a}=\frac{p^2a^4}{128D}=\frac D2\,w''(a)^2 ,$$
since equation (3) gives $w''(a)=pa^2/(8D)$. Equilibrium sets this equal to $W$, so the curvature just inside the contact line is $\sqrt{2W/D}$, whatever the void radius.

## Radius in terms of the trapped amount

Define the reference radius
$$a_*=\left(\frac{12\sqrt2\,v}{\pi}\right)^{1/4}\left(\frac DW\right)^{1/8} \tag{10}$$
and the dimensionless overpressure at that radius
$$\varepsilon=\frac{\sqrt{128DW}}{p_0a_*^2} . \tag{11}$$

Equation (8) then reads $V/v=(a/a_*)^4$, and equation (9) reads $p/p_0=\varepsilon a_*^2/a^2$. Let $s=(a/a_*)^2$ from here on. Boyle's law (7) becomes
$$\left(1+\frac{\varepsilon}{s}\right)s^2=1
\quad\Rightarrow\quad s^2+\varepsilon s-1=0 .$$

The product of the two roots is $-1$, so one root is positive and the other negative. The positive root gives
$$\boxed{\,a=a_*\left(\sqrt{1+\frac{\varepsilon^2}{4}}-\frac{\varepsilon}{2}\right)^{1/2}\,} \tag{12}$$

**The state is the minimum of the free energy.** The gas terms $p_0V-p_0v\ln(V/v)$ are bounded below and grow without limit as $V\to0$ or $V\to\infty$. The other two terms are positive. A bound on $F$ therefore confines $V$ to a finite interval away from zero. The adhesion term then bounds $a$ from above, and the bending term keeps it away from zero. Hence $F$ attains its minimum at some positive $a$ and $V$. The minimum is a stationary point, and equations (7) to (12) have a single positive solution, so that solution is the minimum. Within the family of circular voids, the final radius does not depend on the radius at which the fronts closed.

## Two limits

**Small overpressure.** For $\varepsilon\to0$, expansion of equation (12) gives
$$a=a_*\left[1-\frac{\varepsilon}{4}+O(\varepsilon^2)\right] .$$
The leading result is
$$a\simeq\left(\frac{12\sqrt2\,v}{\pi}\right)^{1/4}\left(\frac DW\right)^{1/8},
\qquad \frac{\sqrt{128DW}}{a^2}\ll p_0 . \tag{13}$$

The condition says that the gas remains near ambient pressure, so that $V\simeq v$. In this limit the radius grows as $v^{1/4}$. Since $D\propto h^3$, it grows as $h^{3/8}$ with the wafer thickness, and it falls as $W^{-1/8}$ with the adhesion.

**Large overpressure.** Multiplying equation (9) by the volume from equation (8) gives $pV=\tfrac{2\pi}{3}Wa^2$. Boyle's law can therefore be written as
$$p_0V+\frac{2\pi}{3}Wa^2=p_0v=NkT .$$
For $\varepsilon\to\infty$, equation (12) gives $s\varepsilon\to1$. Then $p/p_0=\varepsilon/s\to\infty$, and the first term vanishes relative to the second:
$$a\to\sqrt{\frac{3NkT}{2\pi W}} . \tag{14}$$
The rigidity has dropped out. A stiffer wafer presses the gas into a smaller volume, and at fixed radius the product $pV$ stays the same.

**Sensitivity to the rigidity.** Between these limits, take the logarithmic derivative of Boyle's law in the form above at fixed $v$, $W$ and $p_0$. Because $V\propto a^4D^{-1/2}$ along the equilibrium,
$$p_0V\left(4\,d\ln a-\tfrac12\,d\ln D\right)+2pV\,d\ln a=0 ,$$
so that
$$\frac{d\ln a}{d\ln D}=\frac{1}{8+4p/p_0} . \tag{15}$$
The exponent is $1/8$ in the first limit and falls to zero in the second.

## Bound on the stretching energy

The bending model can be tested with its own solution. Let $w_0=w(0)$, so that $w=w_0(1-r^2/a^2)^2$. Equations (3) and (9) give at equilibrium
$$w_0=\frac{pa^4}{64D}=a^2\sqrt{\frac{W}{32D}} . \tag{16}$$

In the von Kármán plate theory, stretching adds a non-negative energy. The least total energy at fixed $a$ and $V$ is therefore at least $U_b$. It is at most the energy of any trial state. Take as trial state the profile (3) with no in-plane displacement. Its radial strain is $w'^2/2$, its hoop strain is zero, and its stretching energy is
$$U_s=\frac{Eh}{2(1-\nu^2)}\int_0^a\left(\frac{w'^2}{2}\right)^2 2\pi r\,dr .$$

With $Eh/(1-\nu^2)=12D/h^2$ and $w'=-4w_0r(1-r^2/a^2)/a^2$, the integral gives
$$U_s=\frac{128\pi}{35}\,\frac{Dw_0^4}{h^2a^2} .$$

Since $V=\pi a^2w_0/3$, equation (5) gives $U_b=32\pi Dw_0^2/(3a^2)$. The ratio is
$$\frac{U_s}{U_b}=\frac{12}{35}\left(\frac{w_0}{h}\right)^2 . \tag{17}$$

Stretching thus raises the elastic energy at given $a$ and $V$ by at most this fraction.

## Numerical illustration: helium under a compound-semiconductor wafer

Consider a model compound-semiconductor wafer of thickness 350 μm on a rigid wafer. Its Young's modulus is assumed to be 100 GPa and its Poisson's ratio is assumed to be 0.3. The fronts have trapped helium process gas that would fill 0.1 mm³ at the ambient pressure of 100 kPa. The work of separation is 0.1 J/m².

The rigidity is $D=$ 0.393 N m. Equation (10) gives the reference radius $a_*=$ 5.72 mm, and equation (11) gives $\varepsilon=$ 0.685. This exceeds one half, so the condition in equation (13) is not met and the compression of the gas has to be kept. Equation (12) then gives the following state.

| Quantity | Source | Value |
|---|---|---|
| Void radius $a$ | (12) | 4.83 mm |
| Overpressure $p$ | (9) | 95.9 kPa |
| Actual volume $V$ | (8) | 0.0510 mm³ |
| Central height $w_0$ | (16) | 2.09 μm |
| Radius over thickness $a/h$ | | 13.8 |
| Bound on $U_s/U_b$ | (17) | 1.2 × 10⁻⁵ |

The small-overpressure formula would overestimate this radius by 18 percent, because it ignores the compression from $v$ to $V$. By equation (15), the radius varies with the rigidity to the power 0.084 about this state, which is the measure of its dependence on the assumed elastic constants. For this model wafer, the trapped helium comes to rest in a void of diameter 9.67 mm.